# Kick-out diffusion of gold in dislocation-free silicon: a numerical check

```python
"""Kick-out diffusion of gold in silicon: Au_i <-> Au_s + I.

Result under test: without internal sinks for self-interstitials I,
    D_eff = Dstar*(1+r)/(s+r)**2,   Dstar = D_I*C_I/C_s,
    r = D_I*C_I/(D_i*C_i),
which becomes Dstar/s**2 when r << s and r << 1.
Capital C_i, C_s, C_I, C_V: equilibrium concentrations of interstitial gold,
substitutional gold, self-interstitials, vacancies (cm^-3).
a, s, b, v: the actual concentrations divided by these equilibrium values.
Lengths in cm, times in s. Half a wafer is solved: surface at x=0, symmetry
plane at x=L. The full model keeps finite reaction rates and all storage.
"""
import numpy as np
import scipy.sparse as sp
from scipy.integrate import solve_ivp
from scipy.special import erfcinv
from scipy import constants as const

# Round model parameters, rough regime of gold in silicon near 1273 K
T = 1273.0
D_i, C_i = 1e-5, 3e13
D_I, C_I = 3e-6, 1e12
D_V, C_V = 1e-6, 1e12
C_s = 1e16
capture_radius = 5e-8
thickness = 0.05
t_end = 4 * 3600.0
L = thickness / 2
Dstar = D_I * C_I / C_s


def supply_ratio(Di):
    return D_I * C_I / (Di * C_i)


# Finite-volume grid, refined towards the surface
N = 120
faces = L * np.linspace(0, 1, N + 1)**2
x = 0.5 * (faces[1:] + faces[:-1])
h = np.diff(faces)
link = 1 / np.diff(x)
main = np.zeros(N)
main[1:] -= link
main[:-1] -= link
main[0] -= 1 / x[0]
lap = sp.diags([link / h[1:], main / h, link / h[:-1]], [-1, 0, 1],
               format="csc")
edge = np.zeros(N)
edge[0] = 1 / (x[0] * h[0])
one = sp.identity(N, format="csc")


def full_model(Di, times, sink=0.0, vacancies=False):
    """Solve the original balances; sink is a sink strength in cm^-2."""
    k1 = 4 * np.pi * capture_radius * D_I * C_I
    k2 = 4 * np.pi * capture_radius * Di * C_i * C_V / C_s
    if not vacancies:
        k2 = 0.0

    def rhs(t, y):
        a, s, b, v = y.reshape(4, N)
        kick = k1 * (a - s * b)
        fill = k2 * (a * v - s)
        return np.concatenate([
            Di * (lap @ a + edge) - C_s / C_i * (kick + fill),
            kick + fill,
            D_I * (lap @ b + edge) + C_s / C_I * kick
            - D_I * sink * (b - 1),
            D_V * (lap @ v + edge) - C_s / C_V * fill])

    def jac(t, y):
        a, s, b, v = y.reshape(4, N)
        ka, ks, kb = k1 * one, sp.diags(-k1 * b), sp.diags(-k1 * s)
        fa, fs, fv = sp.diags(k2 * v), -k2 * one, sp.diags(k2 * a)
        gi, gI, gV = C_s / C_i, C_s / C_I, C_s / C_V
        return sp.bmat([
            [Di * lap - gi * (ka + fa), -gi * (ks + fs), -gi * kb, -gi * fv],
            [ka + fa, ks + fs, kb, fv],
            [gI * ka, gI * ks, D_I * lap + gI * kb - D_I * sink * one, None],
            [-gV * fa, -gV * fs, None, D_V * lap - gV * fv]], format="csc")

    y0 = np.concatenate([np.zeros(2 * N), np.ones(2 * N)])
    sol = solve_ivp(rhs, (0, times[-1]), y0, method="BDF", jac=jac,
                    t_eval=times, rtol=1e-6, atol=1e-9)
    assert sol.success
    return sol.y.T.reshape(len(times), 4, N)


def reduced_model(potential, slope, surface, s_start, t):
    """Solve ds/dt = -Dstar * (potential(s))'' with a fixed surface value."""
    sol = solve_ivp(
        lambda _, s: -Dstar * (lap @ potential(s) + edge * surface),
        (0, t), np.full(N, s_start), method="BDF", t_eval=[t],
        jac=lambda _, s: (-Dstar * lap @ sp.diags(slope(s))).tocsc(),
        rtol=1e-6, atol=1e-10)
    assert sol.success
    return sol.y[:, -1]


def measured_diffusivity(before, now, after, dt):
    """Gold gained per time behind each plane, divided by the gradient."""
    gain = h * (after - before) / dt
    flux = np.cumsum(gain[::-1])[::-1][1:]
    gradient = -np.diff(now) / np.diff(x)
    s_plane = np.sqrt(now[1:] * now[:-1])
    keep = (s_plane > max(1.1 * now[-1], 0.16)) & (s_plane < 0.8)
    return s_plane[keep], flux[keep] / gradient[keep]


def log_slope(s, D):
    return np.polyfit(np.log(s), np.log(D), 1)[0]


times = [5.0, 3600.0, 0.98 * t_end, t_end, 1.02 * t_end]
dt = times[4] - times[2]
r = supply_ratio(D_i)

# Example, fast supply (gold interstitials 100 times faster), slow supply
runs, slopes, errors = {}, {}, {}
for name, Di in (("example", D_i), ("fast", 100 * D_i), ("slow", D_i / 100)):
    out = full_model(Di, times)
    runs[name] = out
    s_pl, D_pl = measured_diffusivity(out[2, 1], out[3, 1], out[4, 1], dt)
    assert len(s_pl) > 8
    ratio = supply_ratio(Di)
    law = Dstar * (1 + ratio) / (s_pl + ratio)**2
    errors[name] = np.max(np.abs(D_pl / law - 1))
    slopes[name] = log_slope(s_pl, D_pl)
    # storage of the mobile species is neglected in the law: about 1 percent
    assert errors[name] < 0.03, (name, errors[name])
    if name == "fast":
        square_error = np.max(np.abs(D_pl * s_pl**2 / Dstar - 1))
        assert square_error < 0.03
assert abs(slopes["fast"] + 2) < 0.03
assert slopes["slow"] > -1.0      # inverse square fails if supply limits

# Mass action and the invariant of the mobile species in the example
a, s, b, _ = runs["example"][3]
mass_action_error = np.max(np.abs(s * b / a - 1))
invariant_error = np.max(np.abs(a + r * b - 1 - r))
assert mass_action_error < 1e-3
assert invariant_error < 2e-3

# Plateau reached before self-interstitials have left the interior
eps = C_I / C_s
plateau = (-eps + np.sqrt(eps**2 + 4 * eps)) / 2
plateau_run = runs["fast"][0, 1, -1]
assert abs(plateau_run / plateau - 1) < 0.02

# Reduced diffusion equation with finite supply against the full model
s_red = reduced_model(lambda u: (1 + r) / (u + r),
                      lambda u: -(1 + r) / (u + r)**2, 1.0, 0.0, t_end)
reduced_error = np.max(np.abs(s_red / s - 1))
assert reduced_error < 0.02

# Closed wafer solution against the reduced equation, which has no storage
# of I, at small midplane s = 0.01 (the full model needs s above its plateau)
def midplane(t):
    return 2 / thickness * np.sqrt(np.pi * Dstar * t)


t_small = t_end * (0.01 / midplane(t_end))**2
s_small = reduced_model(lambda u: 1 / u, lambda u: -1 / u**2, 1.0, 3e-4,
                        t_small)
inner = x > 0.2 * L
closed = midplane(t_small) * np.exp(erfcinv(x[inner] / L)**2)
closed_error = np.max(np.abs(s_small[inner] / closed - 1))
assert closed_error < 0.025
mid_fast = runs["fast"][3, 1, -1]
growth = mid_fast / runs["fast"][1, 1, -1]
# the closed formula neglects the finite surface value and the storage of I,
# so a few percent are expected here
assert abs(mid_fast / midplane(t_end) - 1) < 0.08
assert abs(growth - 2) < 0.1

# Dense internal sinks: constant diffusivity, checked with a Fourier series
dense_sink = 1e9
s_dense = full_model(D_i, [t_end], sink=dense_sink)[0, 1]
D_const = D_i * C_i / (C_s + C_i)
odd = 2 * np.arange(60)[:, None] + 1
series = 1 - np.sum(4 / (np.pi * odd) * np.sin(odd * np.pi * x / (2 * L))
                    * np.exp(-(odd * np.pi / (2 * L))**2 * D_const * t_end),
                    axis=0)
dense_error = np.max(np.abs(s_dense / series - 1))
assert dense_error < 0.01

# Vacancies add a constant to the diffusivity
vac = full_model(100 * D_i, times, vacancies=True)
s_v, D_v = measured_diffusivity(vac[2, 1], vac[3, 1], vac[4, 1], dt)
vac_ratio = D_V * C_V / (D_I * C_I)
vac_error = np.max(np.abs(D_v / (Dstar * (1 / s_v**2 + vac_ratio)) - 1))
assert vac_error < 0.03
vac_change = vac[3, 1, -1] / mid_fast - 1

# Few sinks, and the intrinsic carrier density (rough gap and masses)
few_sink = 100.0
s_few = full_model(D_i, [t_end], sink=few_sink)[0, 1, -1]
gap_eV, dos_mass = 0.77, 1.1
kT = const.k * T
states = 2 * (2 * np.pi * dos_mass * const.m_e * kT / const.h**2)**1.5 * 1e-6
n_i = states * np.exp(-gap_eV * const.e / (2 * kT))
assert n_i > 10 * C_s

sm = s[-1]
print(f"temperature: {T:.0f} K; anneal: {t_end/3600:.0f} h")
print(f"wafer thickness: {thickness*1e4:.0f} um")
print(f"D_i: {D_i:.1e} cm2/s; C_i eq: {C_i:.1e} cm^-3")
print(f"D_I: {D_I:.1e} cm2/s; C_I eq: {C_I:.1e} cm^-3")
print(f"D_V: {D_V:.1e} cm2/s; C_V eq: {C_V:.1e} cm^-3")
print(f"C_s eq: {C_s:.1e} cm^-3; capture radius: {capture_radius*1e7:.1f} nm")
print(f"D_I C_I eq: {D_I*C_I:.2e} cm^-1 s^-1")
print(f"D_i C_i eq: {D_i*C_i:.2e} cm^-1 s^-1")
print(f"Dstar: {Dstar:.2e} cm2/s; r: {r:.4f}")
print(f"initial plateau C_s, formula: {plateau*C_s:.3e} cm^-3")
print(f"initial plateau C_s, full model at 5 s: {plateau_run*C_s:.3e} cm^-3")
print(f"midplane C_s, closed formula: {midplane(t_end)*C_s:.3e} cm^-3")
print(f"midplane C_s, fast supply, full model: {mid_fast*C_s:.3e} cm^-3")
print(f"midplane growth from 1 h to 4 h, fast supply: {growth:.3f}")
print(f"midplane C_s, example, full model: {sm*C_s:.3e} cm^-3")
print(f"midplane C_s, example, reduced equation: {s_red[-1]*C_s:.3e} cm^-3")
print(f"midplane C_s/C_s eq, example: {sm:.4f}")
print(f"midplane C_I/C_I eq, example: {b[-1]:.3f}")
print(f"midplane C_i/C_i eq, example: {a[-1]:.4f}")
print(f"midplane D_eff, inverse square: {Dstar/sm**2:.3e} cm2/s")
print(f"midplane D_eff, with r: {Dstar*(1+r)/(sm+r)**2:.3e} cm2/s")
print(f"midplane slope -2s/(s+r), example: {-2*sm/(sm+r):.3f}")
for name, Di in (("fast", 100*D_i), ("example", D_i), ("slow", D_i/100)):
    print(f"{name} supply: r = {supply_ratio(Di):.4g}, fitted slope = "
          f"{slopes[name]:.3f}, largest D_eff error = {100*errors[name]:.2f} %")
print(f"largest error of pure inverse square, fast: {100*square_error:.2f} %")
print(f"largest mass-action error, example: {mass_action_error:.1e}")
print(f"largest error of a + r b = 1 + r: {invariant_error:.1e}")
print(f"largest reduced-equation profile error: {100*reduced_error:.2f} %")
print(f"closed-profile test: time {t_small:.1f} s, midplane s "
      f"{midplane(t_small):.3f}, largest error {100*closed_error:.2f} %")
print(f"dense sinks, strength: {dense_sink:.1e} cm^-2")
print(f"dense sinks, constant D_eff: {D_const:.3e} cm2/s")
print(f"dense sinks, midplane C_s: {s_dense[-1]*C_s:.3e} cm^-3")
print(f"dense sinks, largest profile error: {100*dense_error:.2f} %")
print(f"vacancy ratio D_V C_V/(D_I C_I): {vac_ratio:.3f}")
print(f"vacancy formula, largest D_eff error: {100*vac_error:.2f} %")
print(f"vacancies change midplane C_s by: {100*vac_change:.2f} %")
print(f"few sinks, strength: {few_sink:.0f} cm^-2")
print(f"few sinks change midplane C_s by: {100*(s_few/sm-1):.2f} %")
print(f"midplane storage ratio C_I/C_s: {100*b[-1]*C_I/(sm*C_s):.2f} %")
print(f"rough gap: {gap_eV:.2f} eV; rough density-of-states mass: "
      f"{dos_mass:.1f} m_e")
print(f"rough intrinsic carrier density: {n_i:.1e} cm^-3")
print(f"C_s eq / intrinsic carrier density: {C_s/n_i:.1e}")
print("ALL CHECKS PASSED")
```

It prints:

```
temperature: 1273 K; anneal: 4 h
wafer thickness: 500 um
D_i: 1.0e-05 cm2/s; C_i eq: 3.0e+13 cm^-3
D_I: 3.0e-06 cm2/s; C_I eq: 1.0e+12 cm^-3
D_V: 1.0e-06 cm2/s; C_V eq: 1.0e+12 cm^-3
C_s eq: 1.0e+16 cm^-3; capture radius: 0.5 nm
D_I C_I eq: 3.00e+06 cm^-1 s^-1
D_i C_i eq: 3.00e+08 cm^-1 s^-1
Dstar: 3.00e-10 cm2/s; r: 0.0100
initial plateau C_s, formula: 9.950e+13 cm^-3
initial plateau C_s, full model at 5 s: 9.833e+13 cm^-3
midplane C_s, closed formula: 1.474e+15 cm^-3
midplane C_s, fast supply, full model: 1.433e+15 cm^-3
midplane growth from 1 h to 4 h, fast supply: 2.006
midplane C_s, example, full model: 1.345e+15 cm^-3
midplane C_s, example, reduced equation: 1.354e+15 cm^-3
midplane C_s/C_s eq, example: 0.1345
midplane C_I/C_I eq, example: 6.990
midplane C_i/C_i eq, example: 0.9403
midplane D_eff, inverse square: 1.658e-08 cm2/s
midplane D_eff, with r: 1.451e-08 cm2/s
midplane slope -2s/(s+r), example: -1.862
fast supply: r = 0.0001, fitted slope = -1.998, largest D_eff error = 0.45 %
example supply: r = 0.01, fitted slope = -1.939, largest D_eff error = 0.40 %
slow supply: r = 1, fitted slope = -0.556, largest D_eff error = 0.63 %
largest error of pure inverse square, fast: 0.56 %
largest mass-action error, example: 6.0e-06
largest error of a + r b = 1 + r: 1.5e-04
largest reduced-equation profile error: 0.62 %
closed-profile test: time 66.3 s, midplane s 0.010, largest error 0.44 %
dense sinks, strength: 1.0e+09 cm^-2
dense sinks, constant D_eff: 2.991e-08 cm2/s
dense sinks, midplane C_s: 7.674e+15 cm^-3
dense sinks, largest profile error: 0.02 %
vacancy ratio D_V C_V/(D_I C_I): 0.333
vacancy formula, largest D_eff error: 0.56 %
vacancies change midplane C_s by: 1.04 %
few sinks, strength: 100 cm^-2
few sinks change midplane C_s by: 1.28 %
midplane storage ratio C_I/C_s: 0.52 %
rough gap: 0.77 eV; rough density-of-states mass: 1.1 m_e
rough intrinsic carrier density: 7.6e+18 cm^-3
C_s eq / intrinsic carrier density: 1.3e-03
ALL CHECKS PASSED
```
